**Numerical test of the composite bound on zT and of power-factor enhancement**

The program tests that a composite of thermoelectrics has a figure of merit zT = Tσα²/κ no larger than the largest component value, while its power factor σα² can exceed that of both components. Here σ is the electrical conductivity, α the Seebeck coefficient, κ the thermal conductivity at zero current and T the temperature. It solves the coupled charge and entropy equations by finite elements on a small cube, for 300 random pairs and 80 random triples of materials in random or layered geometries. It asserts the zT bound in every case and, for pairs, the nonnegative combination of component matrices and the necessary condition for enhancement; the decoupled solution is compared with the direct one for the first 12 pairs. Further assertions cover the series-layer formulas, the small-fraction slope, coated spheres and the maximum-power formula. In the output, 14 pairs have a power factor above both components, 89 have zT below both, and the largest ratio of composite to best-component zT among pairs is 0.9792. The ratio 1.0000 among triples is no evidence of a saturated bound, since those draws did not exclude samples made of a single material. For a telluride-like leg with 80 % copper-like metal in series, the power factor rises 4.77-fold while zT falls from 0.80 to 0.77.

## Program and output

```python
# Result under test: a composite of two thermoelectrics has zT no larger than the
# larger component zT, while its power factor sigma*alpha^2 can exceed both.
# Symbols: sigma conductivity, alpha Seebeck coefficient, kappa zero-current heat
# conductivity, T temperature, Q matrix from (-grad phi, -grad T) to (charge flux,
# entropy flux), m(lam) scalar effective conductivity of a mixture of 1 and lam,
# f volume fraction of component B. SI units inside, engineering units in print.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy import constants as const

n = 5                       # cells per edge of the finite-element cube
N = (n + 1) ** 3
k1 = np.array([[1., -1.], [-1., 1.]])
m1 = np.array([[2., 1.], [1., 2.]]) / 6
element = (np.kron(np.kron(k1, m1), m1) + np.kron(np.kron(m1, k1), m1)
           + np.kron(np.kron(m1, m1), k1))


def transport_matrix(mat, T):
    s, a, k = mat
    return np.array([[s, s * a], [s * a, k / T + s * a * a]])


def coefficients(Q, T):
    s = Q[0, 0]
    a = Q[0, 1] / s
    k = T * (Q[1, 1] - Q[0, 1] ** 2 / s)
    return s, a, k, s * a * a, T * s * a * a / k


def stiffness(cells, count):
    mats = np.zeros((count, N, N))
    for x, y, z in np.ndindex(n, n, n):
        ids = [((x + i) * (n + 1) + y + j) * (n + 1) + z + l
               for i in (0, 1) for j in (0, 1) for l in (0, 1)]
        mats[cells[x, y, z]][np.ix_(ids, ids)] += element
    return mats


def effective(Qs, mats):
    """Solve the coupled field equations; return the effective matrix."""
    d = len(Qs[0])
    root = np.sqrt(np.diag(Qs[0]))
    scale = np.outer(root, root)
    K = sum(np.kron(Q / scale, M) for Q, M in zip(Qs, mats))
    face = (n + 1) ** 2
    free = np.concatenate([i * N + np.arange(face, N - face) for i in range(d)])
    V = np.zeros((d * N, d))
    for i in range(d):
        V[i * N:i * N + face, i] = 1.0
    V[free] = np.linalg.solve(K[np.ix_(free, free)], -(K[free] @ V))
    return scale * (V.T @ K @ V) / n


def decoupled(QA, QB, response):
    lam, V = eigh(QB, QA)
    W = np.linalg.inv(V)
    return W.T @ np.diag([response(x) for x in lam]) @ W


def chord(lam, m):
    b = (m[1] - m[0]) / (lam[1] - lam[0])
    a = (lam[1] * m[0] - lam[0] * m[1]) / (lam[1] - lam[0])
    return a, b


def series_matrix(A, B, f, T, extra=0.0):
    return np.linalg.inv((1 - f) * np.linalg.inv(transport_matrix(A, T))
                         + f * np.linalg.inv(transport_matrix(B, T)) + extra)


def series_formula(A, B, f, T):
    (sA, aA, kA), (sB, aB, kB) = A, B
    D = (1 - f) * kB + f * kA
    a = ((1 - f) * aA * kB + f * aB * kA) / D
    s = 1 / ((1 - f) / sA + f / sB + T * f * (1 - f) * (aA - aB) ** 2 / D)
    k = kA * kB / D
    return s, a, k, s * a * a, T * s * a * a / k


def dilute_slope(A, B, T):
    (sA, aA, kA), (sB, aB, kB) = A, B
    zA = T * sA * aA ** 2 / kA
    s = aB / aA
    return 1 - sA / sB - kA / kB * (zA * (1 - s) ** 2 + 2 * (1 - s))


def coated_spheres(QA, QB, f):
    """Match both coupled fields at core and shell surfaces (shell radius 1)."""
    root = np.sqrt(np.diag(QA))
    scale = np.outer(root, root)
    A, B = QA / scale, QB / scale
    I, O = np.eye(2), np.zeros((2, 2))
    system = np.block([[I, -I, -I / f], [B, -A, 2 * A / f], [O, I, I]])
    sol = np.linalg.solve(system, np.vstack([O, O, I]))
    return scale * (A @ (sol[2:4] - 2 * sol[4:6]))


def random_material(rng):
    return (10 ** rng.uniform(-1, 1),
            rng.choice([-1, 1]) * 10 ** rng.uniform(-1.5, 0.3),
            10 ** rng.uniform(-1, 1))


# ---- random search in dimensionless units (T = 1) ----
rng = np.random.default_rng(7)
trials, triples = 300, 80
enhanced = below_both = 0
best_ratio = best_triple = 0.0
for trial in range(trials):
    A, B = random_material(rng), random_material(rng)
    QA, QB = transport_matrix(A, 1), transport_matrix(B, 1)
    shape = (n, 1, 1) if trial % 2 else (n, n, n)
    pattern = rng.random(shape) < rng.uniform(0.1, 0.9)
    pattern[0, 0, 0], pattern[-1, -1, -1] = False, True
    cells = np.broadcast_to(pattern, (n, n, n)).astype(int)
    mats = stiffness(cells, 2)
    Qe = effective([QA, QB], mats)
    lam = eigh(QB, QA, eigvals_only=True)
    pick = lambda Q: np.array([Q[0, 0], Q[0, 1], Q[1, 1]])
    basis = np.column_stack([pick(QA), pick(QB)])
    (a, b), *_ = np.linalg.lstsq(basis, pick(Qe), rcond=None)
    assert np.linalg.norm(basis @ [a, b] - pick(Qe)) < 1e-8 * np.linalg.norm(pick(Qe))
    assert a > -1e-6 and b > -1e-6
    pfA, zA = coefficients(QA, 1)[3:]
    pfB, zB = coefficients(QB, 1)[3:]
    pfe, ze = coefficients(Qe, 1)[3:]
    assert ze <= max(zA, zB) * (1 + 1e-8)
    assert pfe <= (a * pfA + b * pfB) * (1 + 1e-6) + 1e-9
    if lam[0] < 1 < lam[1]:
        assert a + b <= 1 + 1e-6
    if pfe > max(pfA, pfB) * (1 + 1e-6):
        enhanced += 1
        assert (lam[0] - 1) * (lam[1] - 1) > 0
    below_both += ze < min(zA, zB)
    best_ratio = max(best_ratio, ze / max(zA, zB))
    if trial < 12:
        response = lambda x: effective([np.eye(1), x * np.eye(1)], mats)[0, 0]
        assert np.allclose(Qe, decoupled(QA, QB, response), rtol=1e-7, atol=1e-9)
        ca, cb = chord(lam, [response(x) for x in lam])
        assert np.allclose(ca * QA + cb * QB, Qe, rtol=1e-7, atol=1e-9)
        xs = np.array([0.1, 0.5, 1.0, 3.0, 20.0])
        ms = np.array([response(x) for x in xs])
        slopes = np.diff(ms) / np.diff(xs)
        assert np.all(slopes > 0) and np.all(np.diff(slopes) < 1e-10)
        assert np.all(np.diff(ms / xs) < 0) and abs(ms[2] - 1) < 1e-10
    h = 1e-5
    lp = [np.log(coefficients(series_matrix(A, B, x, 1), 1)[3]) for x in (-h, h)]
    slope = dilute_slope(A, B, 1)
    # central difference: curvature can be large at high contrast
    if abs(slope) < 20:
        assert abs((lp[1] - lp[0]) / (2 * h) - slope) < 1e-3
assert enhanced > 0

for trial in range(triples):
    Qs = [transport_matrix(random_material(rng), 1) for _ in range(3)]
    shape = (n, 1, 1) if trial % 2 else (n, n, n)
    cells = np.broadcast_to(rng.integers(0, 3, shape), (n, n, n))
    ze = coefficients(effective(Qs, stiffness(cells, 3)), 1)[4]
    top = max(coefficients(Qs[i], 1)[4] for i in np.unique(cells))
    assert ze <= top * (1 + 1e-8)
    best_triple = max(best_triple, ze / top)

# ---- worked example: telluride-like A, copper-like B, rough typical values ----
T, L, dT = 300.0, 1e-3, 10.0
A = (1.0e5, 200e-6, 1.5)
B = (6.0e7, 2e-6, 400.0)
QA, QB = transport_matrix(A, T), transport_matrix(B, T)
pfA, zA = coefficients(QA, T)[3:]
pfB, zB = coefficients(QB, T)[3:]
f0 = 0.8
cells = np.ones((n, n, n), int)
cells[0] = 0                                   # one layer in five is A
Qlayer = effective([QA, QB], stiffness(cells, 2))
assert np.allclose(coefficients(Qlayer, T), series_formula(A, B, f0, T), rtol=1e-7)
lam = eigh(QB, QA, eigvals_only=True)
mser = [1 / (1 - f0 + f0 / x) for x in lam]
a0, b0 = chord(lam, mser)
assert np.allclose(a0 * QA + b0 * QB, Qlayer, rtol=1e-7, atol=0)

best = minimize_scalar(lambda f: -series_formula(A, B, f, T)[3],
                       bounds=(0.5, 0.9999), method="bounded",
                       options={"xatol": 1e-9})
fopt = best.x
scan = max(coefficients(series_matrix(A, B, f, T), T)[3]
           for f in np.linspace(0, 0.9998, 4001))
assert 0.999 * -best.fun < scan <= -best.fun * (1 + 1e-8)

# largest fraction of Carnot work from A in linear response: load scan against
# the closed form
def carnot_fraction(x):
    E = np.array([-x * A[1], 1.0])
    J = QA @ E
    return -J[0] * E[0] / (J[1] * E[1])
eta_scan = -minimize_scalar(lambda x: -carnot_fraction(x), bounds=(0, 1),
                            method="bounded").fun
eta = (np.sqrt(1 + zA) - 1) / (np.sqrt(1 + zA) + 1)
assert abs(eta_scan - eta) < 1e-7

# ideal-metal limit in series: power factor 1/(1-f) times that of A (not
# necessarily above that of B), zT equal to that of A
ideal = coefficients(series_matrix(A, (B[0] * 1e4, B[1], B[2] * 1e4), f0, T), T)
assert abs(ideal[3] / pfA * (1 - f0) - 1) < 1e-3 and abs(ideal[4] / zA - 1) < 1e-3

fs = 0.3
Qs = coated_spheres(QA, QB, fs)
hs = lambda x: 1 + 3 * fs * (x - 1) / (3 + (1 - fs) * (x - 1))
assert np.allclose(Qs, decoupled(QA, QB, hs), rtol=1e-7, atol=0)
sph = coefficients(Qs, T)
assert sph[3] > max(pfA, pfB) and sph[4] < max(zA, zB)

# largest power at fixed end temperatures: voltage scan against PF*dT^2/(4L)
Ex = -np.linspace(0, 1, 2001) * Qlayer[0, 1] / Qlayer[0, 0] * dT / L
J1 = Qlayer[0, 0] * Ex + Qlayer[0, 1] * dT / L
power = lambda pf: pf * dT ** 2 / (4 * L)
assert abs(np.max(-J1 * Ex) * L / power(coefficients(Qlayer, T)[3]) - 1) < 1e-6

# neglected effects: two contacts, two heat exchangers, misoriented crystal
rc, rth, hx = 1e-10, 1e-7, 1e4
contacts = np.diag([2 * rc, 2 * T * rth]) / L
exchangers = np.diag([0.0, 2 * T / hx]) / L
turned = (A[0] / 4, A[1], A[2] / 2)
mobility, mass = 0.05, 0.2 * const.m_e
mfp = mobility * mass / const.e * np.sqrt(3 * const.k * T / mass)

print(f"Random pairs {trials}: power factor above both in {enhanced}")
print(f"Random pairs: zT below both components in {below_both}")
print(f"Random pairs: largest zT_e/max(zT) = {best_ratio:.4f}")
print(f"Random triples {triples}: largest zT_e/max(zT) = {best_triple:.4f}")
print(f"T = {T:.0f} K, leg = {L*1e3:.1f} mm, difference = {dT:.0f} K")
for name, M, p, z in (("A", A, pfA, zA), ("B", B, pfB, zB)):
    print(f"{name}: sigma = {M[0]/100:.0f} S/cm, alpha = {M[1]*1e6:.1f} uV/K")
    print(f"{name}: kappa = {M[2]:.2f} W/(m K), zT = {z:.5f}")
    print(f"{name}: power factor = {p*1e4:.3f} uW/(cm K^2)")
print(f"Largest linear-response Carnot fraction of A = {eta:.4f}")
print(f"lambda1 = {lam[0]:.2f}, lambda2 = {lam[1]:.2f}")
print(f"Series f = {f0}: m1 = {mser[0]:.4f}, m2 = {mser[1]:.4f}")
print(f"Series f = {f0}: a = {a0:.4f}, b = {b0:.3e}")
print(f"Small-f slope of ln(power factor) = {dilute_slope(A, B, T):.4f}")
for name, f in (("Bare", 0.0), ("80%", f0), ("Best", fopt)):
    s, a, k, p, z = series_formula(A, B, f, T)
    pc, zc = coefficients(series_matrix(A, B, f, T, contacts), T)[3:]
    px = coefficients(series_matrix(A, B, f, T, exchangers), T)[3]
    print(f"{name}: f = {f:.5f}, A thickness = {(1-f)*L*1e6:.2f} um")
    print(f"{name}: sigma = {s/100:.1f} S/cm, alpha = {a*1e6:.2f} uV/K")
    print(f"{name}: kappa = {k:.3f} W/(m K), zT = {z:.4f}")
    print(f"{name}: power factor = {p*1e4:.2f} uW/(cm K^2), gain {p/pfA:.3f}")
    print(f"{name}: power = {power(p)*0.1:.2f} mW/cm^2")
    print(f"{name}: open-circuit heat flux = {k*dT/L*1e-4:.2f} W/cm^2")
    print(f"{name} + contacts: PF = {pc*1e4:.2f} uW/(cm K^2), zT = {zc:.4f}")
    print(f"{name} + exchangers: power = {power(px)*0.1:.3f} mW/cm^2")
print(f"Spheres f = {fs}: PF gain = {sph[3]/pfA:.4f}, zT = {sph[4]:.4f}")
print(f"Contact = {rc*1e4:.1e} ohm cm^2, {rth*1e4:.1e} cm^2 K/W each")
print(f"Exchanger = {hx*1e-4:.1f} W/(cm^2 K) each side")
tz = series_formula(turned, B, f0, T)
tb = series_formula(turned, B, 0.0, T)
print(f"Misoriented A (sigma/4, kappa/2): zT = {tb[4]:.4f}")
print(f"Misoriented, f = {f0}: PF gain = {tz[3]/tb[3]:.3f}, zT = {tz[4]:.4f}")
print(f"Entropy-flux change dT/T = {100*dT/T:.2f} %")
print(f"Sigma drift to leg end (T^-1.7) = {100*1.7*dT/(2*T):.2f} %")
print(f"Mobility = {mobility*1e4:.0f} cm2/Vs, mass = {mass/const.m_e:.1f} m_e")
print(f"Carrier mean free path = {mfp*1e9:.1f} nm")
print("verified")
```

Printed output:

```
Random pairs 300: power factor above both in 14
Random pairs: zT below both components in 89
Random pairs: largest zT_e/max(zT) = 0.9792
Random triples 80: largest zT_e/max(zT) = 1.0000
T = 300 K, leg = 1.0 mm, difference = 10 K
A: sigma = 1000 S/cm, alpha = 200.0 uV/K
A: kappa = 1.50 W/(m K), zT = 0.80000
A: power factor = 40.000 uW/(cm K^2)
B: sigma = 600000 S/cm, alpha = 2.0 uV/K
B: kappa = 400.00 W/(m K), zT = 0.00018
B: power factor = 2.400 uW/(cm K^2)
Largest linear-response Carnot fraction of A = 0.1459
lambda1 = 132.86, lambda2 = 1204.25
Series f = 0.8: m1 = 4.8539, m2 = 4.9834
Series f = 0.8: a = 4.8378, b = 1.209e-04
Small-f slope of ln(power factor) = 0.9880
Bare: f = 0.00000, A thickness = 1000.00 um
Bare: sigma = 1000.0 S/cm, alpha = 200.00 uV/K
Bare: kappa = 1.500 W/(m K), zT = 0.8000
Bare: power factor = 40.00 uW/(cm K^2), gain 1.000
Bare: power = 10.00 mW/cm^2
Bare: open-circuit heat flux = 1.50 W/cm^2
Bare + contacts: PF = 39.18 uW/(cm K^2), zT = 0.7839
Bare + exchangers: power = 4.995 mW/cm^2
80%: f = 0.80000, A thickness = 200.00 um
80%: sigma = 4910.4 S/cm, alpha = 197.07 uV/K
80%: kappa = 7.389 W/(m K), zT = 0.7743
80%: power factor = 190.71 uW/(cm K^2), gain 4.768
80%: power = 47.68 mW/cm^2
80%: open-circuit heat flux = 7.39 W/cm^2
80% + contacts: PF = 172.96 uW/(cm K^2), zT = 0.7033
80% + exchangers: power = 5.312 mW/cm^2
Best: f = 0.99342, A thickness = 6.58 um
Best: sigma = 98986.9 S/cm, alpha = 128.43 uV/K
Best: kappa = 145.535 W/(m K), zT = 0.3366
Best: power factor = 1632.82 uW/(cm K^2), gain 40.821
Best: power = 408.21 mW/cm^2
Best: open-circuit heat flux = 145.54 W/cm^2
Best + contacts: PF = 515.77 uW/(cm K^2), zT = 0.1094
Best + exchangers: power = 0.340 mW/cm^2
Spheres f = 0.3: PF gain = 2.2213, zT = 0.7844
Contact = 1.0e-06 ohm cm^2, 1.0e-03 cm^2 K/W each
Exchanger = 1.0 W/(cm^2 K) each side
Misoriented A (sigma/4, kappa/2): zT = 0.4000
Misoriented, f = 0.8: PF gain = 4.904, zT = 0.3953
Entropy-flux change dT/T = 3.33 %
Sigma drift to leg end (T^-1.7) = 2.83 %
Mobility = 500 cm2/Vs, mass = 0.2 m_e
Carrier mean free path = 14.8 nm
verified
```
